# The Eckart Streaming Force of an Attenuated Plane Megasonic Beam: a numerical check

```python
"""Eckart streaming force of a damped plane sound wave.

Result under test: the mean force per volume is F = 2*alpha*I/c, where
alpha = amplitude attenuation coefficient (Np/m), I = local intensity,
c = sound speed. For viscous damping of any strength the plane wave obeys
F = (2*alpha*I*k/omega)*(1 + (alpha/k)**2).
rho = rest density, b = 4/3 shear viscosity + bulk viscosity,
omega = angular frequency, K = k + i*alpha = complex wavenumber.
Waves vary as exp(i*K*x - i*omega*t). Tests in scaled units use rho = c = 1.
"""
import numpy as np
from scipy.constants import g, atm
from scipy.integrate import solve_ivp


def wavenumber(medium):
    omega, rho, c, b = medium
    return omega / np.sqrt(c**2 - 1j * omega * b / rho)


def fields(x, y, medium, waves):
    """Real velocity, density change and its time derivative over one period."""
    omega, rho, c, b = medium
    K = wavenumber(medium)
    t = 2 * np.pi * np.arange(16) / 16 / omega
    ux, uy, dens = 0, 0, 0
    for angle, amplitude in waves:
        nx, ny = np.cos(angle), np.sin(angle)
        wave = amplitude * np.exp(1j * (K * (nx * x + ny * y) - omega * t))
        ux, uy = ux + nx * wave, uy + ny * wave
        dens = dens + rho * K / omega * wave
    return np.array([ux.real, uy.real]), dens.real, (-1j * omega * dens).real


def momentum_flux(x, y, medium, waves):
    u = fields(x, y, medium, waves)[0]
    return medium[1] * (u @ u.T) / u.shape[1]


def reynolds_force(x, y, medium, waves, h):
    """Minus the divergence of the mean momentum flux, by central differences."""
    dx = momentum_flux(x + h, y, medium, waves) - momentum_flux(x - h, y, medium, waves)
    dy = momentum_flux(x, y + h, medium, waves) - momentum_flux(x, y - h, medium, waves)
    return -(dx[:, 0] + dy[:, 1]) / (2 * h)


# --- Linear wave and plane-wave force, weak to strong damping -------------
h = 1e-3
for b in (0.01, 0.1, 0.5):
    medium = (1.0, 1.0, 1.0, b)
    K = wavenumber(medium)
    k, alpha = K.real, K.imag
    x0 = 0.7
    w = np.exp(1j * K * (x0 + h * np.array([-1, 0, 1])))
    slope, curvature = (w[2] - w[0]) / (2 * h), (w[2] - 2 * w[1] + w[0]) / h**2
    density = slope / 1j                       # from continuity
    density_slope = curvature / 1j
    assert abs(-1j * w[1] + density_slope - b * curvature) < 1e-5
    assert abs(density - K * w[1]) < 1e-5
    plane = [(0.0, 1.0)]
    force = reynolds_force(x0, 0, medium, plane, h)[0]
    u, dens, _ = fields(x0, 0, medium, plane)
    u_x = (fields(x0 + h, 0, medium, plane)[0][0]
           - fields(x0 - h, 0, medium, plane)[0][0]) / (2 * h)
    intensity = np.mean((dens - b * u_x) * u[0])
    simple = 2 * alpha * intensity * k
    assert abs(force / simple - 1 - (alpha / k)**2) < 1e-5
strong_b, strong_ratio, strong_loss = b, force / simple, alpha / k

# --- Crossing waves: force = gradient part + 2*alpha*I/c ------------------
medium = (1.0, 1.0, 1.0, 0.1)
b = medium[3]
waves = [(0.0, 1.0), (0.5, 0.7j), (2.6, 0.4)]


def potential(x, y):
    u, dens, dens_t = fields(x, y, medium, waves)
    return (np.mean(np.sum(u**2, axis=0)) / 2 - np.mean(dens**2) / 2
            - b**2 * np.mean(dens_t**2) / 2)


alpha_weak = b / 2
for x0, y0 in ((0.3, -0.4), (1.1, 0.9), (-0.8, 2.0)):
    force = reynolds_force(x0, y0, medium, waves, h)
    gradient = np.array([potential(x0 + h, y0) - potential(x0 - h, y0),
                         potential(x0, y0 + h) - potential(x0, y0 - h)]) / (2 * h)
    u, dens, _ = fields(x0, y0, medium, waves)
    driving = 2 * alpha_weak * np.mean(dens * u, axis=1)
    assert np.allclose(force + gradient, driving, atol=1e-5)


# --- Full nonlinear flow in a periodic box --------------------------------
def mean_flow_gain(b, amplitude=1e-4, t_end=100.0, dt=0.05, n=24):
    x = 2 * np.pi * np.arange(n) / n
    ik = 1j * np.arange(n // 2 + 1)
    ik[-1] = 0

    def d(f):
        return np.fft.irfft(ik * np.fft.rfft(f), n)

    def rate(state):
        r, v = state
        v_x = d(v)
        return np.array([-d(r * v), -v * v_x - r**5 * d(r) + b * d(v_x) / r])

    s = -b / 2 - 1j * np.sqrt(1 - b**2 / 4)
    start = amplitude * np.exp(1j * x)
    state = np.array([1 + (-1j * start / s).real, start.real])
    before = state[1].mean()
    for _ in range(round(t_end / dt)):
        k1 = rate(state)
        k2 = rate(state + dt / 2 * k1)
        k3 = rate(state + dt / 2 * k2)
        k4 = rate(state + dt * k3)
        state = state + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return state[1].mean() - before


box_b, box_amp, box_time = 0.02, 1e-4, 100.0
gain = mean_flow_gain(box_b, box_amp, box_time)
gain_lossless = mean_flow_gain(0.0, box_amp, box_time)
# time integral of 2*alpha*I/(rho*c) with alpha = b/2 and decaying I
gain_formula = box_amp**2 / 2 * (1 - np.exp(-box_b * box_time))
assert abs(gain / gain_formula - 1) < 3e-3     # weak damping and steepening
assert abs(gain_lossless / gain_formula) < 1e-3

# --- Worked example: rough values for a megasonic cleaning bath -----------
freq, I0, path, radius = 1e6, 1e4, 0.20, 0.02
rho, c, mu, mu_bulk = 1000.0, 1500.0, 1.0e-3, 2.7e-3
beta, expansion, heat_cap = 3.5, 2.1e-4, 4180.0
omega = 2 * np.pi * freq
b = 4 / 3 * mu + mu_bulk
medium = (omega, rho, c, b)
K = wavenumber(medium)
k, alpha = K.real, K.imag
alpha_formula = b * omega**2 / (2 * rho * c**3)
assert abs(alpha / alpha_formula - 1) < 1e-6
U = np.sqrt(2 * I0 / (rho * c))
F0 = 2 * alpha * I0 / c
F_direct = reynolds_force(0, 0, medium, [(0.0, U)], 0.05)[0]
assert abs(F_direct / F0 - 1) < 1e-4
I_end = I0 * np.exp(-2 * alpha * path)
F_end = 2 * alpha * I_end / c
absorbed = (I0 - I_end) / c
xs = np.linspace(0, path, 201)
F_sampled = [reynolds_force(x, 0, medium, [(0.0, U)], 0.05)[0] for x in xs]
assert abs(np.trapezoid(F_sampled, xs) / absorbed - 1) < 1e-4 if hasattr(
    np, "trapezoid") else abs(np.trapz(F_sampled, xs) / absorbed - 1) < 1e-4

# Liquid parcel pushed from rest along the beam, without drag
jet = np.sqrt(2 * absorbed / rho)


def arrival(t, s):
    return s[0] - path


arrival.terminal = True
run = solve_ivp(lambda t, s: [s[1], F0 * np.exp(-2 * alpha * s[0]) / rho],
                (0, 1000), [0, 0], events=arrival, rtol=1e-9, atol=1e-12)
assert abs(run.y[1, -1] / jet - 1) < 1e-5
travel_time = run.t[-1]
diffusion_time = radius**2 * rho / mu

# Steepening: extra dissipation of the distorted wave at the end of the path
shock = c**2 / (beta * omega * U)
sigma = path / shock
enhancement = 2 / sigma**2 * (1 / np.sqrt(1 - sigma**2) - 1)
theta = 2 * np.pi * np.arange(256) / 256
V = np.sin(theta)
for _ in range(60):
    V = V - (V - np.sin(theta + sigma * V)) / (1 - sigma * np.cos(theta + sigma * V))
V_slope = np.fft.irfft(1j * np.arange(129) * np.fft.rfft(V), 256)
assert abs(2 * np.mean(V_slope**2) / enhancement - 1) < 1e-8

# Diffraction: axial intensity of a Gaussian beam, amplitude exp(-r^2/radius^2)
rayleigh = k * radius**2 / 2
axial = 1 / (1 + (path / rayleigh)**2)
q = np.linspace(0, 16 / radius, 20001)
spectrum = q * radius**2 / 2 * np.exp(-(q * radius)**2 / 4)
axis_field = np.sum(spectrum * np.exp(1j * np.sqrt(k**2 - q**2) * path)) * (q[1] - q[0])
assert abs(abs(axis_field)**2 / axial - 1) < 2e-3   # paraxial approximation

# Partial reflection: net intensity relative to the incident wave
reflect = 0.5
u, dens, _ = fields(0, 0, medium, [(0.0, U), (np.pi, reflect * U)])
net_fraction = np.mean(c**2 * dens * u[0]) / I0
assert abs(net_fraction - (1 - reflect**2)) < 1e-4

# Resonant bubble, weak-drive limit: extinction area from the work done by the
# sound pressure. At this beam's pressure amplitude of about 1.7 bar the response
# is strongly nonlinear and the area is roughly ten times smaller.
kappa, delta = 1.4, 0.1
R = np.sqrt(3 * kappa * atm / rho) / omega
area = 4 * np.pi * R / (k * delta)
cycle = 2 * np.pi * (60 + np.arange(64) / 64)
osc = solve_ivp(lambda s, y: [y[1], -delta * y[1] - y[0] - np.cos(s)],
                (0, 2 * np.pi * 61), [0, 0], t_eval=cycle, rtol=1e-9, atol=1e-10)
work = np.mean(-np.cos(cycle) * osc.y[1])
assert abs(8 * np.pi * R / k * work / area - 1) < 1e-4
bubbles = 2 * alpha / area                     # number density that doubles alpha, weak drive

# Buoyancy, heating, hot bath, wall layer
dT = F0 / (rho * g * expansion)
heating = 2 * alpha * I0 / (rho * heat_cap)
F_hot = 2 * wavenumber((omega, rho, c, b / 2)).imag * I0 / c
layer = np.sqrt(2 * mu / (rho * omega))

print("TESTS IN SCALED UNITS (rho = c = 1)")
print(f"strong damping: b = {strong_b:.2f}, alpha/k = {strong_loss:.4f}")
print(f"  force / (2 alpha I/c_ph) = {strong_ratio:.5f}")
print(f"periodic box: b = {box_b:.2f}, amplitude = {box_amp:.1e}, time = {box_time:.0f}")
print(f"  mean flow gained, nonlinear run = {gain:.4e}")
print(f"  mean flow gained, from 2 alpha I/c = {gain_formula:.4e}")
print(f"  mean flow gained without viscosity = {gain_lossless:.1e}")
print("INPUTS (rough typical values)")
print(f"frequency = {freq/1e6:.1f} MHz, intensity = {I0/1e4:.1f} W/cm2")
print(f"path = {path*100:.0f} cm, beam radius = {radius*100:.0f} cm")
print(f"density = {rho:.0f} kg/m3, sound speed = {c:.0f} m/s")
print(f"shear viscosity = {mu*1e3:.1f} mPa s, bulk = {mu_bulk*1e3:.1f} mPa s")
print(f"nonlinearity coefficient = {beta:.1f}, expansion = {expansion:.1e} 1/K")
print(f"heat capacity = {heat_cap:.0f} J/(kg K)")
print(f"bubble: gas exponent = {kappa:.1f}, damping constant = {delta:.1f}")
print("RESULTS")
print(f"combined viscosity b = {b*1e3:.3f} mPa s")
print(f"wavenumber k = {k:.1f} 1/m")
print(f"amplitude attenuation alpha = {alpha:.5f} Np/m")
print(f"(alpha/k)^2 = {(alpha/k)**2:.1e}")
print(f"velocity amplitude = {U*100:.2f} cm/s")
print(f"force at the source = {F0:.4f} N/m3")
print(f"  same from momentum flux = {F_direct:.4f} N/m3")
print(f"force at end of path = {F_end:.4f} N/m3")
print(f"absorbed momentum flux = {absorbed:.4f} Pa")
print(f"drag-free jet speed = {jet*100:.2f} cm/s")
print(f"parcel travel time = {travel_time:.1f} s")
print(f"viscous diffusion time over radius = {diffusion_time:.0f} s")
print("NEGLECTED EFFECTS")
print(f"shock distance = {shock*100:.1f} cm, sigma at end = {sigma:.3f}")
print(f"dissipation factor from harmonics at end = {enhancement:.4f}")
print(f"Rayleigh distance = {rayleigh*100:.1f} cm")
print(f"axial intensity factor from diffraction at end = {axial:.4f}")
print(f"net intensity factor, amplitude reflection {reflect:.1f} = {net_fraction:.4f}")
print(f"resonant bubble radius = {R*1e6:.2f} um")
print(f"bubble extinction area, weak-drive limit = {area*1e6:.4f} mm2")
print(f"bubbles that double alpha, weak-drive limit = {bubbles/1e6:.3f} per cm3")
print(f"temperature difference with equal buoyancy = {dT:.3f} K")
print(f"beam heating rate = {heating*1e3:.4f} mK/s")
print(f"force with both viscosities halved = {F_hot:.4f} N/m3")
print(f"viscous wall layer = {layer*1e6:.3f} um")
print("success")
```

It prints:

```
TESTS IN SCALED UNITS (rho = c = 1)
strong damping: b = 0.50, alpha/k = 0.2361
  force / (2 alpha I/c_ph) = 1.05573
periodic box: b = 0.02, amplitude = 1.0e-04, time = 100
  mean flow gained, nonlinear run = 4.3232e-09
  mean flow gained, from 2 alpha I/c = 4.3233e-09
  mean flow gained without viscosity = -4.1e-20
INPUTS (rough typical values)
frequency = 1.0 MHz, intensity = 1.0 W/cm2
path = 20 cm, beam radius = 2 cm
density = 1000 kg/m3, sound speed = 1500 m/s
shear viscosity = 1.0 mPa s, bulk = 2.7 mPa s
nonlinearity coefficient = 3.5, expansion = 2.1e-04 1/K
heat capacity = 4180 J/(kg K)
bubble: gas exponent = 1.4, damping constant = 0.1
RESULTS
combined viscosity b = 4.033 mPa s
wavenumber k = 4188.8 1/m
amplitude attenuation alpha = 0.02359 Np/m
(alpha/k)^2 = 3.2e-11
velocity amplitude = 11.55 cm/s
force at the source = 0.3145 N/m3
  same from momentum flux = 0.3145 N/m3
force at end of path = 0.3116 N/m3
absorbed momentum flux = 0.0626 Pa
drag-free jet speed = 1.12 cm/s
parcel travel time = 35.7 s
viscous diffusion time over radius = 400 s
NEGLECTED EFFECTS
shock distance = 88.6 cm, sigma at end = 0.226
dissipation factor from harmonics at end = 1.0399
Rayleigh distance = 83.8 cm
axial intensity factor from diffraction at end = 0.9461
net intensity factor, amplitude reflection 0.5 = 0.7500
resonant bubble radius = 3.28 um
bubble extinction area, weak-drive limit = 0.0985 mm2
bubbles that double alpha, weak-drive limit = 0.479 per cm3
temperature difference with equal buoyancy = 0.153 K
beam heating rate = 0.1129 mK/s
force with both viscosities halved = 0.1573 N/m3
viscous wall layer = 0.564 um
success
```
